**Strained sp3s\* GaAs: b from bond rotation**

The program builds a 20 × 20 nearest-neighbour Hamiltonian from strained bond vectors and extracts the valence deformation potential $b$ by central differences. It asserts agreement with $b=-(2/3)V_{xx}V_{xy}/\sqrt{D^2+V_{xx}^2}$, where $V_{xx},V_{xy}$ are the $pp$ hopping sums and $D$ is half the cation-anion $p$-energy difference, including spin-orbit shifts when present. The output gives $b=-2.81$ eV without and $-2.84$ eV with spin-orbit coupling. Further assertions show that frozen bond cosines remove the splitting, and that the change of $b$ with the scaling exponents falls fourfold when the strain step is halved. The closed forms for the gap potential, the shear potential $d$ and a second-neighbour correction are also asserted; these do depend on the exponents, except $d$ at full internal displacement. For a film under 1% biaxial compression the heavy-light splitting is about 92 meV, within 5% of the Pikus-Bir value. The model's $b$ is larger in magnitude than the rough measured $-2$ eV, and the program prints the on-site correction that would close the difference.

## Verification by program

```python
"""Strained sp3s* tight binding for GaAs: valence deformation potential b.

Result under test: with nearest-neighbour hoppings scaled as (d0/d)^n and
fixed on-site energies, b = -(2/3) Vxx Vxy / sqrt(D^2 + Vxx^2), for ANY n.
Vxx = 4(pps + 2 ppp)/3, Vxy = 4(pps - ppp)/3 (pp sigma and pi hoppings),
D = half the cation-anion p energy difference, with Gamma8 spin-orbit shifts.
Definition: E_hh - E_lh = -2 b (e_zz - e_xx) for small [001] strain.
Energies in eV, lengths in units of the cubic lattice constant.
Exponent order: ss, sp, s*p, pp-sigma, pp-pi.
"""
import numpy as np
from scipy import constants as const

# Vogl parameter set for GaAs; a = anion As, c = cation Ga
E_A = np.array([-8.3431, 1.0414, 1.0414, 1.0414, 8.5914])
E_C = np.array([-2.6569, 3.6686, 3.6686, 3.6686, 6.7386])
V_SS, V_XX, V_XY = -6.4513, 1.9546, 5.0779
V_SAPC, V_SCPA, V_XAPC, V_XCPA = 4.4800, 5.7839, 4.8422, 4.8077
SS = V_SS / 4
SAPC, SCPA, XAPC, XCPA = [np.sqrt(3) * v / 4
                          for v in (V_SAPC, V_SCPA, V_XAPC, V_XCPA)]
PPS, PPP = (V_XX + 2 * V_XY) / 4, (V_XX - V_XY) / 4
SO = (0.42, 0.17)       # rough atomic spin-orbit splittings, As and Ga
NO_SO = (0.0, 0.0)
BONDS = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / 4
D0 = np.sqrt(3) / 4
I3 = np.eye(3)
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
LEVI = np.zeros((3, 3, 3))
for i, j, m in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    LEVI[i, j, m], LEVI[j, i, m] = 1, -1


def same(n):
    return np.full(5, float(n))


def strained(strain, shift=(0, 0, 0)):
    return BONDS @ (I3 + strain).T + np.array(shift)


def hamiltonian(bonds, exps=same(2), so=SO, k=(0, 0, 0),
                p_shift=(0, 0, 0), cosines=None, star=1.0):
    """20 x 20 matrix, spin (x) [anion s,x,y,z,s*; cation s,x,y,z,s*]."""
    hop = np.zeros((5, 5), complex)
    for i, d in enumerate(bonds):
        length = np.linalg.norm(d)
        c = d / length if cosines is None else cosines[i]
        f = (D0 / length) ** np.asarray(exps)
        t = np.zeros((5, 5))
        t[0, 0] = SS * f[0]
        t[0, 1:4] = SAPC * f[1] * c
        t[1:4, 0] = -SCPA * f[1] * c
        t[4, 1:4] = star * XAPC * f[2] * c
        t[1:4, 4] = -star * XCPA * f[2] * c
        cc = np.outer(c, c)
        t[1:4, 1:4] = PPS * f[3] * cc + PPP * f[4] * (I3 - cc)
        hop += np.exp(1j * np.dot(k, d)) * t
    h = np.diag(np.concatenate([E_A, E_C])).astype(complex)
    h[:5, 5:] = hop
    h[5:, :5] = hop.conj().T
    for start in (1, 6):
        h[start:start + 3, start:start + 3] += np.diag(p_shift)
    full = np.kron(np.eye(2), h)
    for m in range(3):
        ang = np.zeros((10, 10), complex)
        for start, split in ((1, so[0]), (6, so[1])):
            ang[start:start + 3, start:start + 3] = \
                -1j * LEVI[:, :, m] * split / 3
        full += np.kron(PAULI[m], ang)
    return full


def by_weight(h, direction, first):
    """Valence levels first..7, sorted by p weight along a direction."""
    w, v = np.linalg.eigh(h)
    levels, weights = w[first:8], []
    for n in range(first, 8):
        c = v[:, n].reshape(2, 10)
        weights.append(np.sum(abs(c[:, 1:4] @ direction) ** 2)
                       + np.sum(abs(c[:, 6:9] @ direction) ** 2))
    return levels[np.argsort(weights)]


def hh_minus_lh(h):
    e = by_weight(h, I3[2], 4)
    return e[:2].mean() - e[2:].mean()


def z_minus_x(h):
    e = by_weight(h, I3[2], 2)
    return e[4:].mean() - e[:4].mean()


def traceless(h):
    return h * np.diag([-1, -1, 2]) / 3     # e_zz - e_xx = h


def b_value(exps=same(2), h=1e-4, shift_of=None, star=1.0):
    out = []
    for s in (h, -h):
        e = traceless(s)
        ps = (0, 0, 0) if shift_of is None else shift_of(e)
        out.append(hh_minus_lh(hamiltonian(strained(e), exps, p_shift=ps,
                                           star=star)))
    return -(out[0] - out[1]) / (4 * h)


def b_orbital(exps=same(2), h=1e-4):
    e = [z_minus_x(hamiltonian(strained(traceless(s)), exps, NO_SO))
         for s in (h, -h)]
    return (e[0] - e[1]) / (6 * h)


def gap_potential(exps, h=1e-4):
    g = []
    for s in (h, -h):
        w = np.linalg.eigvalsh(hamiltonian(strained(s * I3), exps, NO_SO))
        g.append(w[8] - w[7])
    return (g[0] - g[1]) / (6 * h)


def d_value(exps, zeta, h=1e-4):
    out = []
    for s in (h, -h):
        e = np.zeros((3, 3))
        e[0, 1] = e[1, 0] = s
        ham = hamiltonian(strained(e, (0, 0, -zeta * s / 2)), exps, NO_SO)
        plus = by_weight(ham, np.array([1, 1, 0]) / np.sqrt(2), 2)[4:].mean()
        minus = by_weight(ham, np.array([1, -1, 0]) / np.sqrt(2), 2)[4:].mean()
        out.append(plus - minus)
    return (out[0] - out[1]) / (4 * np.sqrt(3) * h)


# --- unstrained bands and covariance of the construction ---
bare = np.linalg.eigvalsh(hamiltonian(BONDS, so=NO_SO))
bulk = np.linalg.eigvalsh(hamiltonian(BONDS))
gap = bulk[8] - bulk[7]
delta0 = bulk[7] - bulk[3]
cond_x = np.linalg.eigvalsh(hamiltonian(BONDS, k=(2 * np.pi, 0, 0)))[8]
cond_l = np.linalg.eigvalsh(hamiltonian(BONDS, k=np.pi * np.ones(3)))[8]
assert bulk[8] < min(cond_x, cond_l)
rot, _ = np.linalg.qr(np.random.default_rng(3).normal(size=(3, 3)))
rot *= np.sign(np.linalg.det(rot))
test_strain = np.array([[.01, .004, 0], [.004, -.02, .003], [0, .003, .015]])
kt = np.array([0.7, -1.1, 2.0])
tb = strained(test_strain)
rotation_error = np.max(abs(
    np.linalg.eigvalsh(hamiltonian(tb, k=kt))
    - np.linalg.eigvalsh(hamiltonian(tb @ rot.T, k=rot @ kt))))
assert rotation_error < 1e-10

# --- b: finite differences against the closed form ---
D_bare = (E_C[1] - E_A[1]) / 2
D_so = D_bare + (SO[1] - SO[0]) / 6
R_bare, R_so = np.hypot(D_bare, V_XX), np.hypot(D_so, V_XX)
b_bare_formula = -2 * V_XX * V_XY / (3 * R_bare)
b_so_formula = -2 * V_XX * V_XY / (3 * R_so)
b_bare, b_so = b_orbital(), b_value()
step_shift = b_value(h=5e-5) - b_so
assert abs(b_bare - b_bare_formula) < 1e-4
assert abs(b_so - b_so_formula) < 1e-4
assert abs(step_shift) < 1e-4
star_shift = b_value(star=0.0) - b_so
assert abs(star_shift) < 1e-8

# --- frozen cosines remove the splitting ---
e1 = traceless(0.01)
frozen = np.linalg.eigvalsh(hamiltonian(strained(e1), cosines=BONDS / D0))
frozen_split = frozen[7] - frozen[4]
rotated_split = abs(hh_minus_lh(hamiltonian(strained(e1))))
assert frozen_split < 1e-10 and rotated_split > 0.01

# --- exponent sensitivity at zero strain ---
channel_change = []
for channel in range(5):
    n = same(2)
    n[channel] += 1
    channel_change.append(b_value(n) - b_so)
assert np.max(np.abs(channel_change)) < 1e-7
artefact = [b_value(same(3), h) - b_value(same(2), h) for h in (4e-3, 2e-3)]
artefact_ratio = artefact[0] / artefact[1]
assert abs(artefact_ratio - 4) < 0.1

# --- exponent sensitivity at finite misfit ---
misfit, c_ratio = -0.01, 0.45


def biaxial(e):
    return np.diag([e, e, -2 * c_ratio * e])


def log_slope(e):
    s = [np.log(abs(z_minus_x(hamiltonian(strained(biaxial(e)), same(n),
                                          NO_SO)))) for n in (2.5, 1.5)]
    return s[0] - s[1]


def log_slope_formula(e):
    return -np.trace(biaxial(e)) / 3 * (2 - (V_XX / R_bare) ** 2)


assert abs(log_slope(misfit / 10) / log_slope_formula(misfit / 10) - 1) < 0.02

# --- contrasts: hydrostatic and shear potentials do depend on exponents ---
R_s = np.hypot((E_C[0] - E_A[0]) / 2, V_SS)
for n in (1, 2, 3.5):
    formula = -n / 3 * (V_SS ** 2 / R_s + V_XX ** 2 / R_bare)
    assert abs(gap_potential(same(n)) - formula) < 1e-4
for zeta in (0.0, 0.5, 1.0):
    ns, npi = 2.5, 3.5
    bracket = 8 / 3 * (PPS - PPP) - (1 - zeta) * 8 / 9 * (
        2 * (PPS - PPP) + ns * PPS - npi * PPP)
    d_formula = -V_XX / R_bare * bracket / np.sqrt(3)
    assert abs(d_value([2, 2, 2, ns, npi], zeta) - d_formula) < 1e-4
assert abs(d_value(same(1), 1.0) - d_value(same(4), 1.0)) < 1e-4

# --- terms outside the model ---
SIGMA2 = 0.1            # assumed second-neighbour pp-sigma hopping
SHELL2 = np.array([[x, y, z] for x in (-1, 0, 1) for y in (-1, 0, 1)
                   for z in (-1, 0, 1) if x * x + y * y + z * z == 2]) / 2


def second_shell(n):
    def shift(e):
        r = SHELL2 @ (I3 + e).T
        length = np.linalg.norm(r, axis=1)
        scale = SIGMA2 * (np.sqrt(0.5) / length) ** n
        return np.sum(scale[:, None] * (r / length[:, None]) ** 2, axis=0)
    return shift


second = [b_value(same(n), shift_of=second_shell(n)) - b_so for n in (2, 3)]
for n, change in zip((2, 3), second):
    assert abs(change - SIGMA2 * (6 - n) / 3) < 1e-4
B_ROUGH = -2.0          # rough measured size
beta = B_ROUGH - b_so
b_fixed = b_value(shift_of=lambda e: 3 * beta * (np.diag(e) - np.trace(e) / 3))
assert abs(b_fixed - B_ROUGH) < 1e-3

# --- worked film ---
film = biaxial(misfit)
split = hh_minus_lh(hamiltonian(strained(film)))
dE = 2 * b_so * (film[2, 2] - film[0, 0])
pikus_bir = delta0 / 2 - 0.75 * dE - 0.5 * np.sqrt(
    delta0 ** 2 + delta0 * dE + 2.25 * dE ** 2)
assert abs(split / pikus_bir - 1) < 0.05
width, m_hh, m_lh = 10e-9, 0.35, 0.09
confinement = (const.hbar * np.pi / width) ** 2 / (2 * const.m_e) * (
    1 / m_lh - 1 / m_hh) / const.e
thermal = const.k * 300 / const.e

print(f"pp hoppings sigma, pi: {PPS:.4f}, {PPP:.4f} eV")
print(f"Vxx, Vxy: {V_XX:.4f}, {V_XY:.4f} eV")
print(f"spin-orbit inputs As, Ga: {SO[0]:.2f}, {SO[1]:.2f} eV")
print(f"valence top, gap without spin-orbit: {bare[7]:.4f}, "
      f"{bare[8]-bare[7]:.4f} eV")
print(f"gap, split-off energy with spin-orbit: {gap:.4f}, {delta0:.4f} eV")
print(f"conduction edge at Gamma, L, X: {bulk[8]:.3f}, {cond_l:.3f}, "
      f"{cond_x:.3f} eV")
print(f"largest level change on joint rotation: {rotation_error:.1e} eV")
print(f"D, R without spin-orbit: {D_bare:.4f}, {R_bare:.4f} eV")
print(f"D, R with spin-orbit: {D_so:.4f}, {R_so:.4f} eV")
print(f"b without spin-orbit, differences / formula: {b_bare:.4f} / "
      f"{b_bare_formula:.4f} eV")
print(f"b with spin-orbit, differences / formula: {b_so:.4f} / "
      f"{b_so_formula:.4f} eV")
print(f"shift of b on halving strain step 1e-4: {step_shift:.1e} eV")
print(f"shift of b on removing s* coupling: {star_shift:.1e} eV")
print(f"hh-lh size at e_zz-e_xx=0.01, rotated cosines: "
      f"{1e3*rotated_split:.2f} meV")
print(f"same with frozen cosines: {1e3*frozen_split:.1e} meV")
for name, change in zip(("ss", "sp", "s*p", "pp-sigma", "pp-pi"),
                        channel_change):
    print(f"change of b for exponent {name} 2 -> 3: {change:.1e} eV")
print(f"change of b, all exponents 2 -> 3, step 4e-3: {artefact[0]:.2e} eV")
print(f"same, step 2e-3: {artefact[1]:.2e} eV; ratio {artefact_ratio:.3f}")
print(f"film strain e_xx, e_zz, trace: {film[0,0]:.4f}, {film[2,2]:.4f}, "
      f"{np.trace(film):.4f} (C12/C11 = {c_ratio})")
print("table: n | b (eV) | gap potential (eV) | d, zeta=0.5 (eV) | "
      "film hh-lh (meV)")
for n in (1, 2, 3, 4):
    s = hh_minus_lh(hamiltonian(strained(film), same(n)))
    print(f"  {n} | {b_value(same(n)):.4f} | {gap_potential(same(n)):.3f} | "
          f"{d_value(same(n), 0.5):.3f} | {1e3*s:.2f}")
print(f"film d ln|secant b|/dn, computed / formula: {log_slope(misfit):.5f} / "
      f"{log_slope_formula(misfit):.5f}")
print(f"film hh-lh, tight binding / Pikus-Bir: {1e3*split:.2f} / "
      f"{1e3*pikus_bir:.2f} meV")
print(f"linear estimate -2b(e_zz-e_xx): {-1e3*dE:.2f} meV")
print(f"second-neighbour hopping assumed: {SIGMA2:.2f} eV")
print(f"its change of b for n = 2, 3: {second[0]:.4f}, {second[1]:.4f} eV")
print(f"on-site beta to reach rough b = {B_ROUGH:.0f} eV: {beta:.2f} eV")
print(f"film hh-lh if b were {B_ROUGH:.0f} eV, linear: "
      f"{-2e3*B_ROUGH*(film[2,2]-film[0,0]):.0f} meV")
print(f"confinement hh-lh, {width*1e9:.0f} nm hard walls, masses "
      f"{m_hh}, {m_lh}: {1e3*confinement:.1f} meV")
print(f"thermal energy at 300 K: {1e3*thermal:.2f} meV")
print("checks complete")
```

Running it gives:

```
pp hoppings sigma, pi: 3.0276, -0.7808 eV
Vxx, Vxy: 1.9546, 5.0779 eV
spin-orbit inputs As, Ga: 0.42, 0.17 eV
valence top, gap without spin-orbit: 0.0000, 1.5500 eV
gap, split-off energy with spin-orbit: 1.4287, 0.3655 eV
conduction edge at Gamma, L, X: 1.550, 1.690, 2.030 eV
largest level change on joint rotation: 7.1e-15 eV
D, R without spin-orbit: 1.3136, 2.3550 eV
D, R with spin-orbit: 1.2719, 2.3320 eV
b without spin-orbit, differences / formula: -2.8097 / -2.8097 eV
b with spin-orbit, differences / formula: -2.8374 / -2.8374 eV
shift of b on halving strain step 1e-4: -1.4e-06 eV
shift of b on removing s* coupling: 0.0e+00 eV
hh-lh size at e_zz-e_xx=0.01, rotated cosines: 52.38 meV
same with frozen cosines: 2.9e-12 meV
change of b for exponent ss 2 -> 3: 1.0e-11 eV
change of b for exponent sp 2 -> 3: 0.0e+00 eV
change of b for exponent s*p 2 -> 3: 0.0e+00 eV
change of b for exponent pp-sigma 2 -> 3: 4.4e-09 eV
change of b for exponent pp-pi 2 -> 3: -3.4e-10 eV
change of b, all exponents 2 -> 3, step 4e-3: 6.52e-06 eV
same, step 2e-3: 1.63e-06 eV; ratio 3.990
film strain e_xx, e_zz, trace: -0.0100, 0.0090, -0.0110 (C12/C11 = 0.45)
table: n | b (eV) | gap potential (eV) | d, zeta=0.5 (eV) | film hh-lh (meV)
  1 | -2.8374 | -2.509 | -2.433 | 91.86
  2 | -2.8374 | -5.017 | -1.622 | 92.19
  3 | -2.8374 | -7.526 | -0.811 | 92.52
  4 | -2.8374 | -10.034 | -0.000 | 92.85
film d ln|secant b|/dn, computed / formula: 0.00473 / 0.00481
film hh-lh, tight binding / Pikus-Bir: 92.19 / 90.16 meV
linear estimate -2b(e_zz-e_xx): 107.82 meV
second-neighbour hopping assumed: 0.10 eV
its change of b for n = 2, 3: 0.1333, 0.1000 eV
on-site beta to reach rough b = -2 eV: 0.84 eV
film hh-lh if b were -2 eV, linear: 76 meV
confinement hh-lh, 10 nm hard walls, masses 0.35, 0.09: 31.0 meV
thermal energy at 300 K: 25.85 meV
checks complete
```
